Étendue limit of a linear trough and its equivalence with angular restriction

A lossless optic can concentrate sunlight on a solar cell until the sunlight fills every direction available at the cell. The same count of directions fixes the open-circuit voltage of a cell that loses carriers by radiation alone. This text derives the concentration limits in three and two dimensions, then shows that a trough concentrator and a restriction of the emission angles can give the same voltage.

1. Premises and conventions

Optics. Light follows rays of geometric optics. The optic is passive, static and lossless. It consists of homogeneous regions separated by smooth refracting or mirror surfaces, and no ray is split. Entrance aperture and cell are flat. Light enters from air, with refractive index 1, and reaches one side of the cell in a medium of index n ≥ 1.

Sun. The sun is a uniform disc of half-angle θs, centred on the normal of the aperture. Write s = sin θs.

Concentration. C is the geometric ratio of aperture area to cell area. Every ray from the disc that enters the aperture must reach the cell.

Ray coordinates. The vector p has length n and points along the ray. On a flat surface with coordinates x and y, a ray is labelled by its position (x, y) and the tangential components (px, py). With polar angle θ from the normal and azimuth φ,

px = n sin θ cos φ, py = n sin θ sin φ.

The Jacobian of this change of variables is n² sin θ cos θ, so

dpx dpy = n² cos θ dΩ, where dΩ = sin θ dθ dφ.

The étendue of a bundle of rays is

dG = dA dpx dpy = n² cos θ dΩ dA.

2. Étendue is conserved

Two processes occur in the optic: travel through a homogeneous region, and refraction or reflection at a surface.

Travel. Consider the rays that join a small area dA1 to a small area dA2 at distance R. Seen from dA1, the second area covers the solid angle dA2 cos θ2/R². The étendue at dA1 is therefore

dG = n² dA1 cos θ1 dA2 cos θ2/R².

The expression is unchanged when the labels 1 and 2 are exchanged. The étendue evaluated at dA2 is thus the same.

Surface. Snell's law and the law of reflection both state that the component of p tangential to the surface is unchanged. The area element is common to the incoming and outgoing bundles, so dA dpx dpy is unchanged as well.

Since the path through the optic is a chain of these two processes, étendue is conserved from aperture to cell. Ray paths are reversible, so two different incoming rays cannot merge into one outgoing ray. The étendue delivered to the cell can therefore not exceed the étendue available there.

3. The limit in three dimensions

A cone of half-angle θ around the normal has, per unit area, the étendue

∫ n² cos θ' dΩ' = 2π n² ∫ sin θ' cos θ' dθ' = π n² sin² θ,

with θ' running from 0 to θ. The sun in air thus supplies π s² per unit aperture area. The cell can receive at most a full hemisphere, π n² per unit cell area. Conservation requires

C π s² ≤ π n², hence C ≤ n²/s².

This bound holds for any optic that satisfies the premises.

4. The tighter limit of a trough

A linear trough has the same cross-section at every position y along its length, and it is treated as infinitely long. This symmetry adds a second conservation law.

Every surface of the trough contains the y direction among its tangents. Refraction and reflection keep the tangential part of p, so they keep py. Travel in a homogeneous region keeps the whole vector p. Hence py is the same at the aperture and at the cell.

Next, consider the map from the aperture coordinates (x, y, px, py) to the cell coordinates (x', y', px', py'). Translation symmetry gives it the form

x' = x'(x, px, py)
y' = y + Δ(x, px, py)
px' = px'(x, px, py)
py' = py.

Conservation of étendue means that the Jacobian determinant of this map has magnitude 1. The column of derivatives with respect to y contains a single 1, in the row of y'. The row of py' contains a single 1, in the column of py. Expanding along them leaves

|∂(x', px')/∂(x, px)| = 1.

The area in the (x, px) plane is therefore conserved separately for each value of py.

Now compare aperture and cell for one such slice. The solar disc is px² + py² ≤ s², so at fixed py the sun occupies a px range of width 2√(s² − py²). At the cell, the length of p limits the px range to a width of 2√(n² − py²). Let the aperture width be C times the cell width. Then for each |py| < s

C √(s² − py²) ≤ √(n² − py²).

Squaring gives C² ≤ (n² − py²)/(s² − py²). To find the tightest slice, subtract the value at py = 0:

(n² − py²)/(s² − py²) − n²/s² = py² (n² − s²)/[s² (s² − py²)].

The right side is not negative, because s < 1 ≤ n. The tightest condition is therefore the one at py = 0:

C ≤ n/s.

This is the two-dimensional limit. It is the square root of the three-dimensional one. The cause is the conservation of py: the trough can spread the sunlight over px but cannot spread it over py.

5. A trough that meets the limit in air

From here on the cell is in air, n = 1. Consider a trough built from mirrors, filled with air. Its mirror normals lie in the x–z plane, where z is the direction normal to the aperture. The projection of a ray on this plane then obeys the law of reflection by itself. The projected ray has the direction sine px/√(1 − py²).

As a model, take a cross-section that transmits all in-plane rays with direction sines up to s and has C = 1/s. By the projection argument, it transmits all rays in the set

|px| ≤ s √(1 − py²), which is the same as px²/s² + py² ≤ 1.

This set is an ellipse in the plane of px and py. It contains the solar disc: if px² + py² ≤ s², then px²/s² + py² ≤ (px² + py²)/s² ≤ 1. Its area is

∫ 2s √(1 − py²) dpy = π s, with py from −1 to 1.

Multiplied by C = 1/s, this gives π per unit cell area, the whole hemisphere at the cell. Each direction at the cell is thus connected to a ray outside the trough, and all radiation emitted by the cell escapes.

The sunlight fills a smaller part. Its étendue per unit cell area is C π s² = π s. The fraction of the cell's emission étendue that is filled with sunlight is therefore s.

6. Photon balance of the cell

The voltage follows from a photon balance with these premises:

(a) Recombination is radiative, each absorbed photon creates one electron–hole pair, and the rear side of the cell is a perfect mirror.

(b) Carrier transport is lossless, so the separation μ of the quasi-Fermi levels is uniform and equals qV.

(c) The cell absorbs a fraction a(E) of photons of energy E from each allowed direction, with a(E) = 0 below the gap Eg. It neither absorbs from nor emits into the other directions.

(d) The cell and its surroundings have temperature T. The sun radiates as a black body of temperature Ts > T.

Let εout be the étendue of the allowed directions per unit cell area, and εin the part filled by the sun. The generalised Planck law gives the emitted photon flux per unit étendue, for μ < Eg:

P(μ) = (2/(h³c²)) ∫ a(E) E²/[exp((E − μ)/kT) − 1] dE.

Write P0 = P(0). Let Ps be the same integral with μ = 0 and with Ts in place of T. The cell absorbs εin Ps from the sun and (εout − εin) P0 from the surroundings, and it emits εout P(μ). Its current density is

J = q[εin (Ps − P0) − εout (P(μ) − P0)].

At open circuit J = 0, which gives

P(μ) = P0 + r (Ps − P0), with r = εin/εout.

P rises with μ, so a given right side belongs to one μ. For a fixed absorber and fixed temperatures, the open-circuit voltage therefore depends on the ratio r alone.

The equivalence extends to the efficiency. Dividing J by εin gives

J/εin = q[(Ps − P0) − (P(μ) − P0)/r].

The incident solar power is proportional to εin as well. At each voltage, the electrical power per unit of incident solar power thus depends on r and not on εin and εout separately.

7. Concentration and restriction in one formula

Let the allowed directions have étendue εout = π e, where e = 1 is the hemisphere. With concentration C the sun supplies εin = C π s². Hence

r = C s²/e.

Raising C by a factor and lowering e by the same factor have the same effect on r. The sun lies within the allowed directions, so r ≤ 1 and

C/e ≤ 1/s².

The two measures therefore share one budget: what concentration has used is no longer available to angular restriction.

Three cases follow:

Bare cell: C = 1, e = 1, r = s².

Cone: C = 1, emission restricted to half-angle θ ≥ θs, e = sin² θ, r = s²/sin² θ.

Trough at its limit: C = 1/s, e = 1, r = s.

The counterpart of the trough is a cell without concentration whose emission is restricted to the ellipse of section 5. It has C = 1 and e = s, so again r = s. Its emission is narrow across the trough direction and spans the full range along it. Both devices have the same open-circuit voltage and the same efficiency.

8. Size of the voltage gain

Compare two devices with r2 > r1 and voltages μ2/q and μ1/q. An upper bound on the gain follows in two steps.

First, multiply the Bose factor in P by exp(−μ/kT). The result is 1/[exp(E/kT) − exp(μ/kT)], which rises with μ. Hence

exp((μ2 − μ1)/kT) < P(μ2)/P(μ1).

Second, set X = (Ps − P0)/P0, which is positive because Ts > T. The balance gives P(μ2)/P(μ1) = (1 + r2 X)/(1 + r1 X), and

r2/r1 − (1 + r2 X)/(1 + r1 X) = (r2 − r1)/[r1 (1 + r1 X)] > 0.

Together,

μ2 − μ1 < kT ln(r2/r1).

The bound becomes the value itself under two conditions. If exp((Eg − μ)/kT) is much larger than 1, the −1 in the Bose factor can be dropped, and P(μ) is proportional to exp(μ/kT). If r X is also much larger than 1 in both devices, P(μ) equals r Ps to leading order. Then

μ2 − μ1 ≈ kT ln(r2/r1).

Relative to the bare cell, this gives:

Cone of half-angle θ: q ΔVoc ≈ kT ln(1/sin² θ).

Trough at its limit, or elliptical restriction: q ΔVoc ≈ kT ln(1/s).

For θ = θs the cone expression becomes kT ln(1/s²), twice the trough expression. As an upper bound it holds without the two conditions.

9. Numerical illustration: a trough on a strip cell

Take θs = 0.267° and T = 300 K, so that kT = 25.9 meV. The model cell is a strip of assumed width 10 mm in air. It absorbs all photons above an assumed gap of 1.4 eV and none below. The assumed temperature of the sun is 5800 K.

Concentration. The two-dimensional limit is

C = 1/s = 215.

The aperture of the trough is then 2.15 m wide. The three-dimensional limit in air would be 1/s² = 4.605 × 10⁴.

Étendue ratio. The bare cell has r = s² = 2.17 × 10⁻⁵, and the trough has r = s = 0.00466.

Voltage from the logarithm. The trough raises qVoc by

kT ln(1/s) = 138.8 meV.

Voltage from the full balance. Set w = Eg/kT, δ = (Eg − μ)/kT and E = Eg + kT t. Apart from the common factor 2(kT)³/(h³c²), the emission integral is

S(δ) = ∫ (w + t)²/[exp(t + δ) − 1] dt, with t from 0 to ∞.

Expanding the Bose factor in powers of exp(−t − δ) and integrating term by term gives

S(δ) = Σ exp(−mδ) (w²/m + 2w/m² + 2/m³), with m = 1, 2, 3, …

With the same factor removed, the solar integral is

Ss = (Ts/T)³ ∫ (ws + v)²/[exp(ws + v) − 1] dv, with ws = Eg/kTs and v from 0 to ∞.

The balance reads S(δ) = S(w) + r [Ss − S(w)], since μ = 0 means δ = w. Solving it for δ gives:

Bare cell: δ = 9.914, Voc = 1.144 V.

Trough: δ = 4.550, Voc = 1.282 V.

The gain is 138.7 meV, slightly below the logarithmic value, as the bound requires. Both conditions of section 8 are met: exp(δ) is 94.6 for the trough and larger for the bare cell, while r X is 1.63 × 10¹⁹ for the bare cell and larger for the trough.

Equivalent restriction. The same strip without a trough reaches the same Voc if its emission is confined to a half-angle of 0.267° across the strip and left free along it, in the elliptical form of section 5. A circular cone gives the same r when sin² θ = s, which is a half-angle of 3.91°.

Remaining budget. Full use of the étendue, r = 1, would bound the gain over the bare cell by kT ln(1/s²) = 0.278 eV. The trough at its two-dimensional limit accounts for half of this logarithm. The other half belongs to the directions along the trough, which its translation symmetry leaves unconcentrated.